# A Narrow Supercell Band Does Not by Itself Mean Heavy Electrons: a program that tests the result

```python
"""
RESULT UNDER TEST
A perfect band folded into a supercell of length L = N*a keeps its curvature
at Gamma, although its width W from Gamma to the supercell boundary shrinks
as 1/L^2 for large N. Small W alone therefore proves neither heavy nor
localized electrons.

SYMBOLS
a: primitive spacing; N: primitive cells per supercell edge; t: hopping;
m: effective mass / electron mass; theta = K*L: supercell Bloch phase;
U: depth of a trap site; kappa: decay constant of its bound state;
V_G: Fourier component of site disorder joining the two boundary states.
Energies are in eV and lengths in angstrom. Model inputs are rough values in
the regime of the amorphous indium gallium zinc oxide conduction band.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh

HB2 = const.hbar**2 / (const.m_e * const.e) * 1e20   # hbar^2/m_e, eV A^2
HARTREE = const.physical_constants["Hartree energy in eV"][0]
a = 3.3
m_input = 0.30
t = HB2 / (2 * m_input * a**2)
STEP = 0.1                                         # finite phase step


def chain(N, theta, hop=t):
    """Real-space periodic chain, with the Bloch phase on the closing bond."""
    h = 2 * hop * np.eye(N, dtype=complex)
    for n in range(N):
        j = (n + 1) % N
        phase = np.exp(1j * theta) if n == N - 1 else 1.0
        h[n, j] -= hop * phase
        h[j, n] -= hop * np.conj(phase)
    return h


def cubic(N, phases):
    one = np.eye(N)
    hx, hy, hz = [chain(N, p) for p in phases]
    return (np.kron(np.kron(hx, one), one)
            + np.kron(np.kron(one, hy), one)
            + np.kron(np.kron(one, one), hz))


def level(h, index=0):
    return eigh(h, eigvals_only=True, subset_by_index=[index, index])[0]


def gamma_mass(e_zero, e_step, L):
    curvature = 2 * (e_step - e_zero) / (STEP / L)**2
    return HB2 / curvature


print(f"Input spacing a = {a:.2f} angstrom")
print(f"Input mass = {m_input:.2f} m_e")
print(f"Hopping t = {t:.4f} eV")

# Complete folded spectrum at a general point against the primitive band.
Nf = 4
phases = np.array([0.37, -0.81, 1.23])
direct = np.linalg.eigvalsh(cubic(Nf, phases))
axes = [2*t*(1-np.cos((p + 2*np.pi*np.arange(Nf))/Nf)) for p in phases]
folded = (axes[0][:, None, None] + axes[1][None, :, None]
          + axes[2][None, None, :]).ravel()
assert np.allclose(direct, np.sort(folded), atol=1e-10)

# Width, true Gamma mass, and two readings of the width.
print("Cubic supercells: W from Gamma to X; masses in m_e")
for N in (1, 2, 4, 6):
    L = N * a
    e0, es, ex = [level(cubic(N, (p, 0, 0))) for p in (0, STEP, np.pi)]
    W = ex - e0
    mass = gamma_mass(e0, es, L)
    mass_width = HB2 * np.pi**2 / (2 * L**2 * W)
    mass_wrong = HB2 / (2 * (W / 4) * a**2)
    s = np.sin(np.pi / (2*N))
    assert np.isclose(W, 4*t*s**2, rtol=1e-9)
    # The finite phase step leaves a relative error of about STEP^2/12 or less.
    assert np.isclose(mass, m_input, rtol=1e-3)
    assert np.isclose(mass_width/m_input, (np.pi/(2*N))**2/s**2, rtol=1e-9)
    assert np.isclose(mass_wrong, m_input/s**2, rtol=1e-9)
    print(f" N={N}, L={L:.1f} angstrom: W={W:.4f} eV")
    print(f"  Gamma mass={mass:.4f}, width mass={mass_width:.4f}, "
          f"mistaken mass={mass_wrong:.3f}")
W_clean, mass_clean = W, mass

# Four times the mass in half the cell length has almost the same width.
W_heavy = level(chain(3, np.pi, t/4)) - level(chain(3, 0, t/4))
assert abs(W_heavy/W_clean - 1) < 0.10
print(f"Four-times-heavier band, N=3: W = {W_heavy:.4f} eV")

# Metal-s/oxygen-p chain: test the two-orbital mass in a real-space supercell.
separation = 5.0
coupling = np.sqrt(separation * HB2 / (2 * m_input * a**2))


def oxide_chain(N, theta):
    h = np.zeros((2*N, 2*N), dtype=complex)
    for n in range(N):
        metal, oxygen, following = 2*n, 2*n + 1, (2*n + 2) % (2*N)
        h[metal, metal] = separation
        h[metal, oxygen] += coupling
        h[oxygen, metal] += coupling
        phase = np.exp(1j*theta) if n == N - 1 else 1.0
        h[oxygen, following] -= coupling * phase
        h[following, oxygen] -= coupling * np.conj(phase)
    return h


No = 5
mass_oxide = gamma_mass(level(oxide_chain(No, 0), No),
                        level(oxide_chain(No, STEP), No), No*a)
assert np.isclose(mass_oxide, m_input, rtol=2e-3)
print(f"Two-orbital chain: separation = {separation:.2f} eV")
print(f"Two-orbital chain: coupling = {coupling:.4f} eV")
print(f"Two-orbital supercell, N={No}: Gamma mass = {mass_oxide:.4f} m_e")

# With reversed hopping the primitive minimum lies at the zone boundary.
even_0, even_b = [level(chain(4, p, -t)) for p in (0, np.pi)]
odd_0, odd_b = [level(chain(5, p, -t)) for p in (0, np.pi)]
assert even_0 < even_b and odd_b < odd_0
assert np.isclose(even_0, -4*t) and np.isclose(odd_b, -4*t)
mass_even = gamma_mass(even_0, level(chain(4, STEP, -t)), 4*a)
assert np.isclose(mass_even, m_input, rtol=1e-3)
print(f"Boundary minimum: E(boundary)-E(Gamma), N=4: {even_b-even_0:.4f} eV")
print(f"Boundary minimum: E(boundary)-E(Gamma), N=5: {odd_b-odd_0:.4f} eV")

# A genuine bound state in a chain: exponential width, growing apparent mass.
U = 1.5
ka = np.arcsinh(U/(2*t))
print(f"Trap depth U = {U:.2f} eV; decay length = {a/ka:.3f} angstrom")
trap_masses = []
for N in (6, 12, 18):
    energies = []
    for p in (0, STEP, np.pi):
        h = chain(N, p)
        h[0, 0] -= U
        energies.append(level(h))
    e0, es, eb = energies
    L = N*a
    W = eb - e0
    mass = gamma_mass(e0, es, L)
    trap_masses.append(mass)
    if N >= 12:  # The formulas hold when neighboring traps overlap weakly.
        W_formula = 8*t*np.sinh(ka)**2/np.cosh(ka)*np.exp(-ka*N)
        assert np.isclose(W, W_formula, rtol=0.02)
        assert np.isclose(mass, 2*HB2/(W*L**2), rtol=0.03)
    print(f" Trap N={N}: W={W:.4e} eV, apparent mass={mass:.3f} m_e")
assert trap_masses[0] < trap_masses[1] < trap_masses[2]

# Site disorder: first-order loss of W, second-order change of Gamma curvature.
N = 6
L = N*a
sigma = 0.30
hop_spread = 0.10
samples = 20
rng = np.random.default_rng(27)
bases = [cubic(N, (p, 0, 0)) for p in (0, STEP, np.pi)]
x = np.arange(N**3) // N**2
residuals = {1.0: [], 0.5: []}
curve_shifts = {1.0: [], 0.5: []}
widths, site_masses, couplings, mixed_masses = [], [], [], []
for _ in range(samples):
    site = sigma * rng.normal(size=N**3)
    for scale in (1.0, 0.5):
        disorder = np.diag(scale*site)
        e0, es, eb = [level(b + disorder) for b in bases]
        VG = abs(np.mean(scale*site*np.exp(-2j*np.pi*x/N)))
        W = eb - e0
        mass = gamma_mass(e0, es, L)
        residuals[scale].append(W - (W_clean - VG))
        curve_shifts[scale].append(mass_clean/mass - 1)
        if scale == 1.0:
            widths.append(W)
            site_masses.append(mass)
            couplings.append(VG)
    random = rng.normal(size=(N**3, N**3))
    factors = 1 + hop_spread*(np.triu(random, 1) + np.triu(random, 1).T)
    e0, es = [level(b*factors + np.diag(site)) for b in bases[:2]]
    mixed_masses.append(gamma_mass(e0, es, L))
rms = {s: np.sqrt(np.mean(np.square(v))) for s, v in residuals.items()}
assert rms[1.0] < 0.25*np.mean(couplings)
assert 3.0 < rms[1.0]/rms[0.5] < 5.0
curve_ratio = np.mean(curve_shifts[1.0])/np.mean(curve_shifts[0.5])
assert 3.3 < curve_ratio < 4.7
assert abs(np.mean(site_masses)/m_input - 1) < 0.03
assert abs(np.mean(mixed_masses)/m_input - 1) < 0.10
print(f"Site disorder = {sigma:.2f} eV; N={N}; cells={samples}")
print(f"Mean boundary coupling |V_G| = {np.mean(couplings):.4f} eV")
print(f"Mean disordered W = {np.mean(widths):.4f} eV")
print(f"Rms error of first-order W = {rms[1.0]:.5f} eV")
print(f"Mean Gamma mass, site disorder = {np.mean(site_masses):.4f} m_e")
print(f"Curvature-shift ratio on doubling disorder = {curve_ratio:.3f}")
print(f"Added relative hopping disorder = {100*hop_spread:.1f} percent")
print(f"Mean mass, both disorders = {np.mean(mixed_masses):.4f} m_e")
print(f"Standard deviation of that mass = {np.std(mixed_masses):.4f} m_e")

# Nonparabolicity of the one-orbital band, with an explicit count of states.
density_cm3 = 1e19
density = density_cm3 * 1e-24
kF = (3*np.pi**2*density)**(1/3)
EF = HB2*kF**2/(2*m_input)
grid_n = 80
cut = 0.4
q = (np.arange(grid_n) + 0.5)*2*cut/grid_n - cut
e = 2*t*(1-np.cos(q))
count = np.count_nonzero(e[:, None, None] + e[None, :, None]
                         + e[None, None, :] < EF)
counted_density = 2*count*(2*cut/grid_n)**3/((2*np.pi)**3*a**3)
assert np.isclose(counted_density, density, rtol=0.05)
temperature = 300.0
kT = const.k*temperature/const.e
E_high = EF + 3*kT
mass_rise = 1/(1 - E_high/(2*t)) - 1
k_high = np.arccos(1 - E_high/(2*t))/a
dk = 1e-3
band = lambda k: 2*t*(1-np.cos(k*a))
curvature_high = (band(k_high+dk)-2*band(k_high)+band(k_high-dk))/dk**2
assert np.isclose(HB2/curvature_high/m_input - 1, mass_rise, rtol=1e-3)
print(f"Electron density = {density_cm3:.1e} cm^-3")
print(f"Zero-temperature Fermi energy above band bottom = {EF:.4f} eV")
print(f"Thermal energy at {temperature:.0f} K = {kT:.4f} eV")
print(f"One-orbital axial mass rise at EF+3kT = {100*mass_rise:.2f} percent")

# Weak-coupling polaron: test the mass coefficient from the phonon integral.
p = 0.1
denominator = lambda z: 1 + z*z/2
moving = quad(lambda z: np.arctanh(p*z/denominator(z))/(p*z), 0, np.inf,
              epsabs=1e-11, epsrel=1e-11)[0]
resting = quad(lambda z: 1/denominator(z), 0, np.inf,
               epsabs=1e-11, epsrel=1e-11)[0]
inverse_mass_slope = -2*np.sqrt(2)/np.pi*(moving-resting)/p**2
assert np.isclose(inverse_mass_slope, -1/6, rtol=0.01)
phonon, eps_high, eps_static = 0.05, 4.0, 10.0
alpha = (1/eps_high-1/eps_static)*np.sqrt(m_input*HARTREE/(2*phonon))
print(f"Rough phonon energy = {phonon:.3f} eV")
print(f"Rough dielectric constants = {eps_high:.1f}, {eps_static:.1f}")
print(f"Polaron coupling alpha = {alpha:.3f}")
print(f"First-order polaron mass rise = {100*alpha/6:.1f} percent")

print("PASS")
```

Output:

```
Input spacing a = 3.30 angstrom
Input mass = 0.30 m_e
Hopping t = 1.1662 eV
Cubic supercells: W from Gamma to X; masses in m_e
 N=1, L=3.3 angstrom: W=4.6648 eV
  Gamma mass=0.3003, width mass=0.7402, mistaken mass=0.300
 N=2, L=6.6 angstrom: W=2.3324 eV
  Gamma mass=0.3001, width mass=0.3701, mistaken mass=0.600
 N=4, L=13.2 angstrom: W=0.6831 eV
  Gamma mass=0.3000, width mass=0.3159, mistaken mass=2.049
 N=6, L=19.8 angstrom: W=0.3125 eV
  Gamma mass=0.3000, width mass=0.3069, mistaken mass=4.478
Four-times-heavier band, N=3: W = 0.2916 eV
Two-orbital chain: separation = 5.00 eV
Two-orbital chain: coupling = 2.4147 eV
Two-orbital supercell, N=5: Gamma mass = 0.3000 m_e
Boundary minimum: E(boundary)-E(Gamma), N=4: 0.6831 eV
Boundary minimum: E(boundary)-E(Gamma), N=5: -0.4454 eV
Trap depth U = 1.50 eV; decay length = 5.451 angstrom
 Trap N=6: W=8.8330e-02 eV, apparent mass=0.536 m_e
 Trap N=12: W=2.2701e-03 eV, apparent mass=4.346 m_e
 Trap N=18: W=6.0029e-05 eV, apparent mass=72.058 m_e
Site disorder = 0.30 eV; N=6; cells=20
Mean boundary coupling |V_G| = 0.0188 eV
Mean disordered W = 0.2929 eV
Rms error of first-order W = 0.00169 eV
Mean Gamma mass, site disorder = 0.3019 m_e
Curvature-shift ratio on doubling disorder = 3.996
Added relative hopping disorder = 10.0 percent
Mean mass, both disorders = 0.3051 m_e
Standard deviation of that mass = 0.0024 m_e
Electron density = 1.0e+19 cm^-3
Zero-temperature Fermi energy above band bottom = 0.0564 eV
Thermal energy at 300 K = 0.0259 eV
One-orbital axial mass rise at EF+3kT = 6.09 percent
Rough phonon energy = 0.050 eV
Rough dielectric constants = 4.0, 10.0
Polaron coupling alpha = 1.355
First-order polaron mass rise = 22.6 percent
PASS
```
